Initial Field Shift of a First-Order Ferroelectric Transition Temperature

**Problem**

A film has a nonpolar phase at high temperature and a polar phase at low temperature, separated by a first-order transition. Its free-energy density, as a function of the polarization P along the field E, is

G(P; T, E) = ½α(T)P² + F(P) − EP.

F is even in P, starts at fourth order and does not depend on temperature. E is the field inside the material, and P is uniform. The slope α′ = dα/dT is positive. At E = 0 the states P = 0 and P = ±Ps have equal free energy at T = Tc, where α(Tc) > 0, so the nonpolar state is a true local minimum. The polarization jump is ΔP = Ps.

(a) Find the initial slope dT/dE of the transition temperature, for E → 0 from above, in terms of α′ and ΔP.

(b) Evaluate it for α = a(T − T0) and F = −bP⁴/4 + cP⁶/6 with

a = 1.0×10⁻³ MV cm/(µC K), b = 2.0×10⁻³ MV cm⁵/µC³,
c = 4.0×10⁻⁶ MV cm⁹/µC⁵, T0 = 20 K.

These round values lie in the rough regime of zirconia-rich hafnium-zirconium oxide films for memory capacitors. They are not a fit to a sample.

(c) At 300 K the film is nonpolar without a field. Find the field at which the two phases coexist there, and judge how well the initial slope predicts it.

The algebra is in atomic units. It keeps its form in any units in which EP is an energy density; here MV/cm times µC/cm² is J/cm³.

**First estimate by scaling**

The field lowers the energy of the polar phase by about EP. Warming by δT raises it, relative to the nonpolar phase, by about α′P²δT. The transition moves until the two balance:

α′P² δT ~ EP, so δT/E ~ 1/(α′P).

The size of P follows from balancing the quartic and sixth-order terms, bP⁴ ~ cP⁶, which gives P ~ √(b/c) = √500 = 22.4 µC/cm². The estimate is

δT/E ~ 1/(10⁻³ × 22.4) ≈ 45 K per MV/cm.

Numerical factors have been dropped, so only the order of magnitude and the dependence on α′ and P can be trusted.

**Exact solution within the model**

Let g(T, E) be the value of G at one of its minima. When T and E change, the minimum moves, but ∂G/∂P = 0 there, so the motion of P contributes nothing at first order. Only the explicit dependence on T and E remains:

dg = ½α′P² dT − P dE.

Comparison with dg = −S dT − P dE gives the entropy density S = −½α′P², apart from a lattice part common to both phases, which cancels below. The polar phase has the lower entropy.

Let Pf be the larger and Pp the smaller of the two coexisting polarizations at a field E > 0. Along the coexistence line the two values of g stay equal, so their differentials are equal:

½α′Pf² dT − Pf dE = ½α′Pp² dT − Pp dE.

Collecting terms,

½α′(Pf² − Pp²) dT = (Pf − Pp) dE.

This is the Clausius-Clapeyron relation: entropy jump times dT equals polarization jump times dE. Since Pf² − Pp² = (Pf − Pp)(Pf + Pp), the common factor cancels:

dT/dE = 2/[α′(Pf + Pp)].

As E → 0, the nonpolar minimum behaves as Pp ≈ E/α(Tc) and vanishes, while Pf → Ps = ΔP. The answer to (a) is therefore

dT/dE = 2/(α′ ΔP) for E → 0⁺.

The slope is positive because the field favours the phase with the larger polarization, which is the low-temperature phase. For E < 0 the favoured state is −Ps and the slope changes sign. The transition temperature thus rises with |E| and has a cusp at zero field.

Two conventions matter. The factor 2 belongs to a quadratic term written ½αP²; if it is written αP², the factor is 1. At finite field the sum Pf + Pp enters, not the jump Pf − Pp; the two agree at zero field because Pp = 0 there.

**Numbers for the sixth-order model**

Write Ac = α(Tc). Coexistence at E = 0 requires G = 0 and ∂G/∂P = 0 at P = Ps. Dividing the first condition by P²/2 and the second by P gives

Ac − ½bPs² + ⅓cPs⁴ = 0,
Ac − bPs² + cPs⁴ = 0.

Subtracting the first line from the second leaves −½bPs² + ⅔cPs⁴ = 0. Hence

Ps² = 3b/(4c) = 375 µC²/cm⁴, Ps = 19.4 µC/cm²,

Ac = bPs² − cPs⁴ = 3b²/(4c) − 9b²/(16c) = 3b²/(16c) = 0.1875 MV cm/µC.

The transition temperature is Tc = T0 + Ac/a = 20 + 187.5 = 207.5 K. With α′ = a, the initial slope is

dT/dE = 2/(10⁻³ × 19.365) = 103 K per MV/cm.

Multiplied by Boltzmann's constant, this is 0.89 e·Å, the change of dipole moment per kB of entropy change. The entropy jump is ½aPs² = 0.1875 J/(cm³ K), and the latent heat, Tc times this jump, is 0.24 eV/nm³.

As a test, G was minimized numerically and the temperature at which its global minimum jumps was followed as the field was raised from zero. The slope so obtained is 103.28 K per MV/cm, equal to the formula to the digits printed. The result does not rest on the sixth-order form of F. With an added term dP⁸/8, d = 2×10⁻⁹ MV cm¹³/µC⁷, the jump falls to 17.8 µC/cm² and Tc to 187 K; formula and minimization both give 112.14 K per MV/cm.

**How far the initial slope reaches**

The curvature of the line follows by differentiating 2/[a(Pf + Pp)] at E = 0:

d²T/dE² = −[2/(aPs²)] d(Pf + Pp)/dE.

Each polarization obeys E = αP − bP³ + cP⁵. Along the line both T and P change, so

dE = K dP + aP dT, with K = α − 3bP² + 5cP⁴,

and therefore dP/dE = (1 − aP dT/dE)/K. In the nonpolar phase P = 0 and K = Ac, which gives dPp/dE = 1/Ac. In the polar phase aPs dT/dE = 2, and

K = (b²/c)(3/16 − 9/4 + 45/16) = 3b²/(4c) = 4Ac,

which gives dPf/dE = −1/(4Ac). The polar state loses polarization along the line because the accompanying warming outweighs the direct effect of the field. The sum of the two derivatives is 3/(4Ac), so

d²T/dE² = −3/(2aAcPs²) = −21.3 K/(MV/cm)².

The line bends downward. At 0.1 MV/cm the shift is 10.2 K against 10.3 K from the initial slope. At 1 MV/cm it is 96.2 K against 103.3 K, so the linear value is 7% above the full one. The local slope there, with Pf = 18.0 and Pp = 3.94 µC/cm², is 2/(10⁻³ × 21.94) = 91 K per MV/cm.

The line ends where the two minima merge, which requires K = 0 and ∂K/∂P = −6bP + 20cP³ = 0. Hence

Pcr² = 3b/(10c), α(Tcr) = 3bPcr² − 5cPcr⁴ = 9b²/(20c),

Ecr = Pcr(b²/c)(9/20 − 3/10 + 9/100) = (6/25)(b²/c)Pcr.

Here Pcr = 12.2 µC/cm², Tcr = 470 K and Ecr = 2.94 MV/cm. At the end point Pf + Pp = 2Pcr, and the slope is 1/(aPcr) = 82 K per MV/cm.

The end point also settles the limit of a weak first-order transition. If b → 0 at fixed a and c, then Ps → 0 and the initial slope diverges as b^(−1/2). The line shrinks at the same time, since Tcr − Tc = (9/20 − 3/16)b²/(ac) = 21b²/(80ac) and Ecr ∝ b^(5/2) both vanish. The divergence therefore produces no large shift of the first-order transition. Beyond the end point there is no jump, but the smooth maximum of |dP/dT| still moves with the field. For b = 0 it lies at P⁵ = E/(6c) and T − T0 = 5E/(6aP), which grows as E^(4/5) and is about 99 K at 1 MV/cm.

**Comparison of estimate and solution**

The scaling estimate gave 45 K per MV/cm and the solution gives 103, larger by a factor 2.3. Of this, a factor 2 comes from the ½ in ½αP², which halves the entropy jump. The remaining factor 2/√3 = 1.15 arises because Ps = (√3/2)√(b/c), not √(b/c). The dependence on α′ and P was right.

For part (c), the transition must be raised by 300 − 207.5 = 92.5 K. The initial slope gives

E ≈ 92.5/103.28 = 0.90 MV/cm.

The full coexistence condition gives 0.96 MV/cm, or 0.96 V across 10 nm. The linear estimate is 7% below this value. Including the curvature gives 1.00 MV/cm, which is 4% above it, so the second-order term overcorrects at this field.

**The model beside a real capacitor**

Zirconia-rich films of this family show double hysteresis loops at room temperature, which are often read as a field-driven transition between a nonpolar and a polar phase. Polarizations of some 20 µC/cm² and switching fields of order 1 MV/cm are in the usual range. The model's relative susceptibility in the nonpolar phase is 60 at Tc. At zero field it varies as 1/α, so at 300 K, where α = 0.28 MV cm/µC, it is 60 × 0.1875/0.28 = 40. The relative permittivity is larger by 1, so it is 41, just above rough typical room-temperature values of 30 to 40. This agreement concerns one temperature only. The Curie-Weiss form gives 50 at 250 K and 31 at 400 K, and since the same a sets the slope dT/dE, the numbers above apply to a film only if its permittivity varies with temperature in this way. In the polar phase at Tc the susceptibility is only a quarter of 60, or 15. T0 = 20 K is an extrapolation parameter and not an observed transition.

A voltage sweep need not switch at the coexistence field. For uniform switching at 300 K, the turning points of E(P) put the upward jump at 1.35 MV/cm and the downward jump at 0.47 MV/cm. Nucleation can bring both closer to 0.96 MV/cm. These fields belong to the round parameters chosen; upward switching fields in zirconia-rich films are often higher, roughly 2 to 3 MV/cm, with a correspondingly smaller margin to breakdown. The upward field is about a third of a rough breakdown field of 4 MV/cm.

The two phases of these films also differ in lattice distortions other than P, which can contribute to the entropy jump ΔS. The initial slope is then ΔP/ΔS with the full ΔS, and 2/(α′ΔP) holds only if ΔS = ½α′ΔP².

Even with P as the only variable, the assumption that only α depends on temperature may fail. If b(T) = b[1 − η(T − Tc)], then ∂G/∂T gains ¼ηbP⁴ at Tc, and the same derivation gives

dT/dE = [2/(aPs)]/[1 + ηbPs²/(2a)].

For an assumed η = 5×10⁻⁴ K⁻¹ the denominator is 1.19 and the slope falls to 87 K per MV/cm. A second correction has the opposite sign. If α follows a quantum-saturating law, aθ coth(θ/T) plus a constant, with kBθ half of a rough phonon energy of 20 meV, its slope at Tc is 0.90a. With α(Tc) held fixed, the initial slope becomes 115 K per MV/cm. This correction is needed if a is taken from high temperatures, but not if α′ is measured at Tc.

A nonpolar interface layer of thickness s and permittivity εi, in series with a film of thickness t, takes up part of the applied voltage V. With the displacement approximated by P, the field in the film is V/t − λP, where λ = s/(ε0εi t) and ε0 = 1/(4π) in atomic units. Moving λP to the other side of the equation of state replaces α by α + λ. This constant lowers Tc by λ/a but changes neither α′ nor Ps. For s = 0.5 nm, t = 10 nm and εi = 30, Tc falls by 19 K, while the initial slope against V/t stays at 103 K per MV/cm. At the local slope of 91 K per MV/cm, the coexistence field at 300 K rises by about 0.2 MV/cm. These numbers assume an ideally insulating layer. With the film polar, the field in the layer is about P/(ε0εi), or nearly 7 MV/cm, which exceeds the rough breakdown field above. Charge may then leak through the layer and change these shifts.

Real films also break the assumption of uniform P: they contain domains and grains with different Tc. With the other parameters equal, a 20 K difference in Tc between grains would likewise separate their coexistence fields by about 0.2 MV/cm. Domains and leakage are not treated here. The computed values are collected in the numerical output below.

Table of computed values

```
INPUTS (rough regime of zirconia-rich HfO2-ZrO2 films)
a = 1.0e-03 MV cm/(uC K)
b = 2.0e-03 MV cm^5/uC^3
c = 4.0e-06 MV cm^9/uC^5
T0 = 20.0 K; temperature of use = 300 K
ZERO-FIELD TRANSITION
Tc: formula 207.500 K, numerical jump 207.500 K
Ps: formula 19.365, numerical 19.365 uC/cm2
alpha at Tc = 0.1875 MV cm/uC
nonpolar susceptibility at Tc = 60.2 (relative)
polar susceptibility / nonpolar = 0.250
entropy jump: formula 0.1875, numerical 0.1875 J/(cm3 K)
latent heat = 0.243 eV/nm3
INITIAL FIELD SHIFT
slope 2/(a Ps) = 103.28 K per MV/cm
slope from jump temperatures = 103.28 K per MV/cm
slope from energy derivatives = 103.28 K per MV/cm
kB times slope = 0.890 e angstrom
with P^8 term: Tc = 187.09 K, Ps = 17.835 uC/cm2
  slope formula 112.14, numerical 112.14 K per MV/cm
BEYOND THE INITIAL SLOPE
d2T/dE2: formula -21.33, numerical -21.32 K/(MV/cm)^2
E = 0.1 MV/cm: shift 10.23 K, linear 10.33 K
E = 0.5 MV/cm: shift 49.54 K, linear 51.64 K
E = 1.0 MV/cm: shift 96.19 K, linear 103.28 K
at 1 MV/cm: Pf = 17.999, Pp = 3.944 uC/cm2
  slope formula 91.15, numerical 91.15 K per MV/cm
  wrong form with Pf - Pp = 142.30 K per MV/cm
end point: T = 470.0 K, E = 2.939 MV/cm, P = 12.25 uC/cm2
COEXISTENCE FIELD AT 300 K
linear 0.896, quadratic 0.999, full 0.960 MV/cm
full field across 10 nm film = 0.960 V
NEGLECTED EFFECTS
hysteresis at 300 K: up 1.351, down 0.471 MV/cm
quartic slope eta = 5.0e-04 1/K (assumed)
  initial slope: formula 86.97, numerical 86.97 K per MV/cm
polar mode 20 meV (rough): alpha' at Tc / a = 0.902
  initial slope: formula 114.51, numerical 114.50 K per MV/cm
interface layer 0.5 nm, permittivity 30 (assumed)
  Tc lowered by 18.82 K, slope 103.28 K per MV/cm
rough breakdown 4 MV/cm; upward switching / breakdown = 0.34
```
